THE STRAIGHT EDGE IN THE SQUARE-ROOT LAW FOR PAD DOSE

1. Law and premises

Dose D is scaled so that the target deposited energy is 1. The forward range is set to zero. Inside the pad

D + η g*D = 1,

with D = 0 outside. The kernel is a sum of Gaussians,

g(r) = Σ wⱼ exp(−r²/βⱼ²)/(πβⱼ²), wⱼ > 0, Σwⱼ = 1, η > 0.

Its Fourier transform is ĝ(k) = Σ wⱼ exp(−k²βⱼ²/4), so 0 < ĝ ≤ 1.

Law for a half-plane pad: D → D∞ = 1/(1+η) deep inside, and D = 1/√(1+η) at the edge.

Assumption examined: the edge is straight. It is replaced by the rim of a round pad of radius R.

2. Where the straight edge enters

Let h(x) be the half-plane dose at depth x. Integrating g along the edge leaves a one-dimensional kernel g₁(x−x′) on x′ > 0, with transform ĝ(k). This difference form permits a Wiener–Hopf factorisation:

G(k) = 1 + ηĝ(k) = P(k)P(−k),

where P is analytic and nonzero for Im k > 0 and P → 1 at infinity. On the imaginary axis, for κ > 0,

ln P(iκ) = (κ/π) ∫₀^∞ ln G(t)/(t²+κ²) dt.

Take the right side as e^(−εx), ε → 0⁺, and let H(k) = ∫₀^∞ h e^(ikx) dx. Over the whole line

G(k)H(k) = i/(k+iε) + N(k),

where N comes from x < 0 and is analytic for Im k < 0. Divide by P(−k) and split off the pole at k = −iε. One side is then analytic above the real axis, the other below, and both vanish at infinity, so both are zero. With ε → 0,

H(iκ) = 1/[κ P(0) P(iκ)], P(0) = √(1+η).

Large κ: H(iκ) → h(0)/κ, hence h(0) = 1/√(1+η).

Small κ: ln P(iκ) = ½ ln(1+η) − κℓ + o(κ), with

ℓ = (1/π) ∫₀^∞ ln[(1+η)/(1+ηĝ(k))] dk/k².

Hence H(iκ) = D∞(1/κ + ℓ) + o(1), and the excess dose per unit edge length is

c = ∫₀^∞ (h − D∞) dx = ℓ/(1+η).

3. Round pad: an identity for the rim

Let Q(R) = ∫D d²r be the total dose over the disc, and let Ḋ = ∂D/∂R at a fixed point. Differentiating the dose equation gives

Ḋ + η g*Ḋ + η D(R) ∮ g(r−s) ds = 0,

with s running round the rim. Multiply by D and integrate over the disc. Since g is symmetric and D + η g*D = 1, the first two terms give ∫Ḋ d²r. In the third, the dose equation at the rim gives η g*D = 1 − D(R). So

∫Ḋ d²r = −2πR D(R)[1 − D(R)].

The moving rim adds 2πR D(R) to dQ/dR. Therefore

dQ/dR = 2πR D(R)².

4. First correction

Premises for R large against every βⱼ: D at depth x below the rim is h(x) + O(1/R); its departure from D∞ is confined to an edge layer of fixed width, up to terms that add O(1) to Q; and D(R)² = a + b/R + o(1/R).

Summing the dose over the disc:

Q = πR²D∞ + 2πRc + O(1).

Integrating the rim identity:

Q = πR²a + 2πRb + o(R).

Matching powers gives a = D∞ and b = c = ℓD∞. Hence

D(R) = [1/√(1+η)] [1 + ℓ/(2R) + o(1/R)].

The leading term depends on η alone. The correction also depends on the shape of g, through ℓ. Since ĝ < 1 for k > 0, ℓ is positive: a convex round rim needs more dose than a straight edge, because less pad area lies within range to supply backscattered energy.

5. Size for a pad on an EUV mask

Model system: a round pad of radius 30 µm, written at 50 kV. Assumed kernel parameters: η = 0.6; a long-range term with weight 0.7 and β₁ = 10 µm; a mid-range term with the remaining weight and β₂ = 2 µm.

Curvature length: ℓ = 0.895 µm
Straight-edge dose: 0.7906
Relative correction ℓ/(2R): 1.49 %
Corrected rim dose: 0.8024
Direct numerical solution on the disc: 0.8024

Shape dependence: with the same η but all weight in the long-range term, ℓ rises to 1.21 µm, while the straight-edge dose is unchanged.

Radius criterion: the first correction equals a tolerance τ at R = ℓ/(2τ). For τ = 1 % this model gives R = 44.8 µm. At smaller radii the first-order term exceeds the tolerance.